# Non-isothermal Avrami kinetics: which slope gives E, nE and n

## Statement

Let a fraction $\alpha$ of anatase have turned into rutile during heating at the constant rate $b=dT/dt>0$, and let

$$\alpha = 1-\exp(-\theta^n),\qquad \theta=\int k\,dt,\qquad k=A\,e^{-E/RT}.$$

With $x=E/RT$, and with the subscript p for the maximum of $d\alpha/dt$:

1. **n.** At fixed $T$, the slope of $\ln[-\ln(1-\alpha)]$ against $\ln b$ is $-n$.
2. **nE.** At fixed $b$, the slope of $\ln[-\ln(1-\alpha)]$ against $1/T$ is
$$-\frac{nE}{R}\left[1+\frac2x-\frac{2}{x^2}+O(x^{-3})\right].$$
To first order in $1/x$ it therefore gives $n(E+2RT)$.
3. **E.** The slope of $\ln(b/T_p^2)$ against $1/T_p$ (Kissinger plot) is
$$-\frac ER\left[1-\frac{2}{x_p^2}\left(1-\frac1{n^2}\right)+O(x_p^{-3})\right].$$
It tends to $-E/R$ for every $n>0$ as $x_p\to\infty$.
4. **Fraction at the peak.** $\alpha_p\to 1-1/e$, which is 0.632, for every $n>0$ as $x_p\to\infty$.

## Premises and conventions

- $A>0$, $E>0$ and $n>0$ depend on neither $T$ nor $b$.
- $E$ is a molar energy and $R$ is the gas constant.
- The exponent $n$ acts on the whole integral $\theta$, so $E$ belongs to $k$, a rate constant of unit 1/time. At constant temperature $\theta^n=k^nt^n$. If the law is written as $\alpha=1-\exp(-Kt^n)$, then $K=k^n$ has the activation energy $nE$.
- The temperature integral starts at $T=0$. For a run started at $T_0$ this means that $\int_0^{T_0}k\,dT'$ is dropped against $\int_0^{T}k\,dT'$. Result 1 does not need this premise.
- The logarithm of a quantity with a unit is taken of its numerical value in a fixed unit. The choice of unit shifts a plot and leaves its slope unchanged.

## Proof

### Step 1: the slope against ln b

Since $dt=dT/b$,

$$\theta=\frac1b\int_{T_0}^{T}k(T')\,dT'.$$

The law for $\alpha$ gives $-\ln(1-\alpha)=\theta^n$, hence

$$\ln[-\ln(1-\alpha)]=n\ln\theta=-n\ln b+n\ln\int_{T_0}^{T}k(T')\,dT'.$$

At fixed $T$, and with the same $T_0$ in all runs, the last term does not depend on $b$. The slope is $-n$. This step has not used the Arrhenius form of $k$.

### Step 2: the temperature integral

Set $T_0=0$ and substitute $u=E/RT'$, so that $dT'=-(E/R)\,du/u^2$:

$$\theta=\frac{AE}{bR}\,p(x),\qquad p(x)=\int_x^\infty\frac{e^{-u}}{u^2}\,du.$$

With $u=x+v$ this becomes

$$p(x)=\frac{e^{-x}}{x^2}F(x),\qquad F(x)=\int_0^\infty\frac{e^{-v}}{(1+v/x)^2}\,dv.$$

In terms of the exponential integral $E_2(x)=\int_1^\infty e^{-xs}s^{-2}\,ds$, one has $p=E_2(x)/x$ and $F=x\,e^xE_2(x)$.

The integrand of $F$ rises with $x$ at each $v>0$ and lies between 0 and $e^{-v}$. Hence $F$ increases with $x$, with $0<F<1$ and $F\to1$ as $x\to\infty$.

For $y>0$ the Taylor remainder of $(1+y)^{-2}$ has the sign of the first omitted term, so

$$1-2y+3y^2-4y^3\le(1+y)^{-2}\le1-2y+3y^2.$$

Put $y=v/x$ and integrate with $\int_0^\infty v^je^{-v}dv=j!$:

$$1-\frac2x+\frac6{x^2}-\frac{24}{x^3}\le F(x)\le1-\frac2x+\frac6{x^2}.$$

Inverting the series gives

$$\frac1F=1+\frac2x+\frac{4-6}{x^2}+O(x^{-3})=1+\frac2x-\frac2{x^2}+O(x^{-3}).$$

### Step 3: the slope against 1/T

At fixed $b$, $\ln[-\ln(1-\alpha)]$ equals $n\ln p(x)$ plus a constant. Because $p'(x)=-e^{-x}/x^2$,

$$\frac{d\ln p}{dx}=-\frac{e^{-x}}{x^2p(x)}=-\frac1{F(x)}.$$

With $d/d(1/T)=(E/R)\,d/dx$ the slope is $-nE/[R\,F(x)]$. The series for $1/F$ turns this into result 2. Since $2E/x=2RT$, the first correction adds $2RT$ to $E$.

### Step 4: the peak

Differentiating $\alpha$ gives

$$\frac{d\alpha}{dt}=n\,k\,\theta^{n-1}e^{-\theta^n}.$$

Use $d\theta/dt=k$ and $d\ln k/dt=bE/(RT^2)$:

$$\frac{d}{dt}\ln\frac{d\alpha}{dt}=\frac{bE}{RT^2}+(n-1)\frac k\theta-n\theta^{n-1}k.$$

Step 2 gives $\theta=(AE/bR)\,e^{-x}F/x^2=kRT^2F/(bE)$, that is,

$$\frac{bE}{RT^2}=\frac{k}{\theta}F.$$

Therefore

$$\frac{d}{dt}\ln\frac{d\alpha}{dt}=\frac k\theta\left[F+n-1-n\theta^n\right].$$

As $T$ rises, $F$ falls and $\theta$ grows, so the bracket decreases. It tends to $n>0$ for $T\to0$ and to $-\infty$ for $T\to\infty$. It thus changes sign once, from plus to minus, and the rate has one maximum, at

$$\theta_p^n=1-\frac{1-F(x_p)}n,\qquad \alpha_p=1-\exp\left[-1+\frac{1-F(x_p)}n\right].$$

Since $F\to1$, $\alpha_p$ tends to $1-1/e$ whatever the value of $n$. Since $F<1$, it approaches this limit from below.

### Step 5: the Kissinger slope

Take the logarithm of $bE/(RT^2)=kF/\theta$ at the peak and insert $\theta_p$:

$$\ln\frac b{T_p^2}=\ln\frac{AR}E-x_p+H(x_p),\qquad H=\ln F-\frac1n\ln\left[1-\frac{1-F}n\right].$$

The slope against $1/T_p$ is therefore $-(E/R)\,[1-H'(x_p)]$. By the chain rule,

$$H'=F'\left[\frac1F-\frac1{n(n-1+F)}\right]=F'\,\frac{(n-1)(n+F)}{nF(n-1+F)}.$$

Differentiating under the integral sign,

$$F'(x)=\frac2{x^2}\int_0^\infty\frac{v\,e^{-v}}{(1+v/x)^3}\,dv=\frac2{x^2}+O(x^{-3}).$$

The fraction multiplying $F'$ tends to $(n-1)(n+1)/n^2=1-1/n^2$ as $F\to1$. Hence

$$H'=\frac2{x^2}\left(1-\frac1{n^2}\right)+O(x^{-3}),$$

which proves result 3. For $n=1$, $H'$ vanishes identically and the slope is $-E/R$ at every $x_p$. $\blacksquare$

## Illustration: a model film converting from anatase to rutile

Consider a model titanium dioxide film with the assumed parameters $E$ = 400 kJ/mol, $A$ = 10¹⁶ s⁻¹ and $n$ = 3. It is heated at 0.1 K/s and, in a second run, at 0.2 K/s. The results below belong to this model.

For a start at 300 K, the part of $\theta$ dropped by the lower limit $T=0$, relative to $\theta$ at 1130 K, is $p(E/RT_0)/p(x)$ = 5.1 × 10⁻⁵³.

The law for $\alpha$ gives these converted fractions:

| Temperature (K) | Heating rate (K/s) | $\alpha$ |
|---|---|---|
| 1130 | 0.1 | 0.4256 |
| 1140 | 0.1 | 0.8331 |
| 1140 | 0.2 | 0.2005 |

**n.** The last two rows share one temperature. Their double logarithms differ by −2.079 while $\ln b$ changes by 0.6931. The slope is −3.00, the negative of $n$.

**nE.** The first two rows share one heating rate. The slope against $1/T$, multiplied by $-R$, is 1255 kJ/mol, whereas $nE$ is 1200 kJ/mol. Division by $n$ gives 418.5 kJ/mol. Subtracting $2RT$ at the midpoint of the two values of $1/T$ leaves 399.6 kJ/mol.

**E.** Solving the peak condition of Step 4 for each run gives:

| Heating rate (K/s) | $T_p$ (K) | $x_p$ | $\alpha_p$ |
|---|---|---|---|
| 0.1 | 1134.9 | 42.39 | 0.6267 |
| 0.2 | 1152.9 | 41.73 | 0.6266 |

The Kissinger slope through the two peaks, multiplied by $-R$, is 399.63 kJ/mol. It lies below the assumed $E$ by the fraction 9.2 × 10⁻⁴, in accordance with $H'(x_p)$. Both peak fractions lie below $1-1/e$, as Step 4 requires.